# Metal Mass and the Product of Phonon Frequencies in Fluorite Oxides, part 1

(Sections cited here and not found follow in the second part.)

## First half: the nine frequencies at a nonzero wavevector

Cubic ZrO₂ and HfO₂ share the fluorite structure. The primitive cell holds one metal atom of mass \(M\) and two oxygen atoms of mass \(m\), so there are nine vibrational modes for each wavevector \(\mathbf q\). Zirconium and hafnium are chemically similar but differ in mass by nearly a factor of two. This problem isolates the effect of that mass difference by giving the two crystals identical force constants.

The nuclei are treated as classical particles moving in a harmonic potential, which gives the same mode frequencies as the quantum treatment of that potential. The algebra is in atomic units, where \(\hbar=1\) and a phonon energy equals its angular frequency. Each element is represented by its mean atomic mass. The two crystals are compared at the same reduced wavevector, that is, at the same \(\mathbf q\) measured in units of \(2\pi/a\), where \(a\) is the cubic lattice constant. "Nonzero" means that \(\mathbf q\) is not a reciprocal-lattice vector, since such a vector is equivalent to zero.

### (a) The force-constant matrix

**Derive the equation obeyed by a plane wave of displacements. Show that the matrix describing the forces is Hermitian and contains no mass.**

**Solution.** Label cells by \(l\), atoms in a cell by \(\kappa\), and Cartesian directions by \(\alpha\). Let \(u_{l\kappa\alpha}\) be the displacement of an atom from its equilibrium position \(\mathbf r_{l\kappa}\). The first-order term of the energy vanishes because all forces are zero at equilibrium. To second order,

\[
E=E_0+\frac12\sum_{l\kappa\alpha}\sum_{l'\kappa'\beta}
\Phi_{l\kappa\alpha,\,l'\kappa'\beta}\,u_{l\kappa\alpha}u_{l'\kappa'\beta},
\qquad
\Phi_{l\kappa\alpha,\,l'\kappa'\beta}
=\frac{\partial^2E}{\partial u_{l\kappa\alpha}\,\partial u_{l'\kappa'\beta}} .
\]

The order of differentiation does not matter, so \(\Phi\) is symmetric. When \(E\) is differentiated with respect to one displacement, that displacement occurs in both factors of the double sum. The two resulting terms are equal and cancel the factor \(1/2\). Newton's equation is therefore

\[
m_\kappa\ddot u_{l\kappa\alpha}
=-\sum_{l'\kappa'\beta}\Phi_{l\kappa\alpha,\,l'\kappa'\beta}\,u_{l'\kappa'\beta}.
\]

Because these equations are linear with real coefficients, a complex solution may be used and its real part taken at the end. Insert

\[
u_{l\kappa\alpha}(t)=U_{\kappa\alpha}\,
e^{i\mathbf q\cdot\mathbf r_{l\kappa}-i\omega t}.
\]

Two time derivatives give a factor \(-\omega^2\). Cancelling the minus signs and dividing by the exponential on the left gives

\[
\omega^2m_\kappa U_{\kappa\alpha}
=\sum_{\kappa'\beta}C_{\kappa\alpha,\kappa'\beta}(\mathbf q)\,U_{\kappa'\beta},
\]

\[
C_{\kappa\alpha,\kappa'\beta}(\mathbf q)
=\sum_{l'}\Phi_{l\kappa\alpha,\,l'\kappa'\beta}\,
e^{i\mathbf q\cdot(\mathbf r_{l'\kappa'}-\mathbf r_{l\kappa})}.
\]

All cells are equivalent, so this sum depends on the separation of the cells and not on \(l\). Exchanging the two atoms reverses the separation in the exponent, and complex conjugation reverses its sign back. Together with the symmetry of \(\Phi\), this gives \(C_{\kappa'\beta,\kappa\alpha}^*=C_{\kappa\alpha,\kappa'\beta}\), which is the Hermitian property.

The matrix \(C\) is built from derivatives of the energy with respect to positions. Within the Born–Oppenheimer approximation that energy does not depend on the nuclear masses, so \(C\) contains none. With the atoms ordered as metal, oxygen, oxygen, the equation reads

\[
C\,U=\omega^2\mathcal M\,U,\qquad
\mathcal M=\mathrm{diag}(M,M,M,m,m,m,m,m,m).
\]

In this problem "identical force constants" means that \(C(\mathbf q)\) is the same matrix for both oxides. This is an assumption about the crystals. Chemical similarity makes it a reasonable starting point but does not prove it.

### (b) Real frequencies

**Turn this equation into an ordinary Hermitian eigenvalue problem, and state when all nine frequencies are real and positive.**

**Solution.** The masses are positive, so \(\mathcal M^{1/2}\) and its inverse exist. Put \(U=\mathcal M^{-1/2}e\) and multiply from the left by \(\mathcal M^{-1/2}\):

\[
D\,e=\omega^2e,\qquad D=\mathcal M^{-1/2}\,C\,\mathcal M^{-1/2}.
\]

The matrix \(D\) is Hermitian because \(C\) is Hermitian and \(\mathcal M^{-1/2}\) is real and diagonal. It has nine real eigenvalues \(\omega_j^2\) and nine orthonormal eigenvectors. A real \(\omega_j^2\) can still be negative. For any vector \(e\),

\[
e^\dagger D\,e=U^\dagger C\,U .
\]

If \(U^\dagger CU>0\) for every nonzero \(U\), then \(C\) is called positive definite. Taking \(e\) to be an eigenvector then shows that each \(\omega_j^2\) is positive. Physically, every pattern of displacements at this wavevector meets a restoring response. Until part (g), \(C(\mathbf q)\) is taken to be positive definite, and \(\omega_j\) denotes the positive root.

### (c) The product of all nine frequencies

**Let \(P=\omega_1\omega_2\cdots\omega_9\). Find \(P_{\mathrm{Zr}}/P_{\mathrm{Hf}}\) without solving for any single frequency.**

**Solution.** The determinant of a Hermitian matrix is the product of its eigenvalues, and the determinant of a matrix product is the product of the determinants. Hence

\[
P^2=\prod_{j=1}^{9}\omega_j^2=\det D
=\det(\mathcal M^{-1/2})\,\det C\,\det(\mathcal M^{-1/2})
=\frac{\det C}{\det\mathcal M}.
\]

The diagonal matrix \(\mathcal M\) has three entries \(M\) and six entries \(m\), so

\[
P^2=\frac{\det C}{M^3m^6},\qquad
P=\frac{\sqrt{\det C}}{M^{3/2}m^3}.
\]

Write this once for each oxide and divide. Both \(\det C\) and \(m^3\) are common factors, and \(\det C\) is not zero because \(C\) is positive definite. They cancel, leaving

\[
\boxed{\frac{P_{\mathrm{Zr}}}{P_{\mathrm{Hf}}}
=\left(\frac{M_{\mathrm{Hf}}}{M_{\mathrm{Zr}}}\right)^{3/2}}
\]

Since hafnium is heavier, the ratio exceeds one and the product is larger in ZrO₂. The 3 in the exponent counts the directions in which the one metal atom can move. The 2 comes from the square root between \(\omega^2\) and \(\omega\).

The same reasoning applied to a crystal with one atom per cell gives \(P\propto M^{-3/2}\). This agrees with the elementary result that each of its three frequencies varies as \(M^{-1/2}\). In fluorite the oxygen atoms share in the motion, and the single frequencies no longer follow one common law, but the total effect on the product is the same.

The geometric mean frequency is \(P^{1/9}\). Its ratio is therefore

\[
\frac{P_{\mathrm{Zr}}^{1/9}}{P_{\mathrm{Hf}}^{1/9}}
=\left(\frac{M_{\mathrm{Hf}}}{M_{\mathrm{Zr}}}\right)^{1/6},
\]

because \((3/2)/9=1/6\).

### (d) A crystal of springs

**Take \(a=5.1\) Å and join neighbouring atoms by central springs: 4 eV/Å² for metal–oxygen, 3 eV/Å² for oxygen–oxygen and 2 eV/Å² for metal–metal pairs. Set up \(C\), show that it cannot have a negative eigenvalue, and examine the product at \(\mathbf q=(2\pi/a)(0.3,0.2,0.1)\).**

**Solution.** Place the metal at the origin and the oxygens at \(\pm(a/4)(1,1,1)\), and repeat this group on a face-centred cubic lattice. The metal has eight oxygen neighbours at distance \(\sqrt3a/4\). Each oxygen has six oxygen neighbours at \(a/2\), and each metal has twelve metal neighbours at \(a/\sqrt2\). Counting each bond once gives 8 metal–oxygen, \(2\times6/2=6\) oxygen–oxygen and \(12/2=6\) metal–metal bonds per cell.

Consider a spring of constant \(k\), unstretched at equilibrium, joining atom \(i\) to atom \(j\). Let \(\mathbf r\) be the vector from \(i\) to \(j\) and \(\hat{\mathbf n}\) its unit vector. To first order the spring lengthens by \(\hat{\mathbf n}\cdot(\mathbf u_j-\mathbf u_i)\), since a sideways displacement changes the length only at second order. The force on \(i\) is \(k\hat{\mathbf n}\,[\hat{\mathbf n}\cdot(\mathbf u_j-\mathbf u_i)]\). For a plane wave, \(\mathbf u_j\) carries the extra phase \(e^{i\mathbf q\cdot\mathbf r}\) relative to \(\mathbf u_i\). Because \(CU\) is minus the force amplitude, this bond contributes

\[
(CU)_i\;\leftarrow\;k\hat{\mathbf n}\left[\hat{\mathbf n}\cdot\mathbf U_i
-e^{i\mathbf q\cdot\mathbf r}\,\hat{\mathbf n}\cdot\mathbf U_j\right].
\]

Abbreviate \(A=\hat{\mathbf n}\cdot\mathbf U_i\), \(B=\hat{\mathbf n}\cdot\mathbf U_j\) and \(z=e^{i\mathbf q\cdot\mathbf r}\). The end at \(i\) contributes \(k(A^*A-A^*Bz)\) to \(U^\dagger CU\). Seen from \(j\), both \(\mathbf r\) and \(\hat{\mathbf n}\) change sign. The two signs of \(\hat{\mathbf n}\) cancel, and that end contributes \(k(B^*B-B^*Az^*)\). Adding the two ends and using \(|z|=1\) gives

\[
U^\dagger CU=\sum_{\text{bonds}}k\,|A-zB|^2\ge0 .
\]

With positive springs there is thus no negative eigenvalue. At the chosen wavevector \(\det C=2.747\times10^8\) (eV/Å²)⁹. Since this is not zero, no eigenvalue vanishes either, and \(C\) is positive definite.

The atomic masses are 178.486 u for Hf, 91.224 u for Zr and 15.999 u for O. A squared frequency in eV/(Å² u) becomes a phonon energy after taking the root and multiplying by 64.654 meV. For HfO₂ the determinant formula gives

\[
\frac{2.747\times10^8}{(178.486)^3(15.999)^6}=2.881\times10^{-6},
\qquad \sqrt{2.881\times10^{-6}}=1.697\times10^{-3},
\]

\[
P_{\mathrm{Hf}}=(64.654)^9\times1.697\times10^{-3}\ \mathrm{meV}^9
=3.35\times10^{13}\ \mathrm{meV}^9 .
\]

Direct diagonalization of \(D\) gives the following phonon energies.

| Mode | HfO₂ (meV) | ZrO₂ (meV) | Ratio Zr/Hf |
|---|---|---|---|
| 1 | 9.49 | 12.65 | 1.333 |
| 2 | 9.76 | 12.89 | 1.321 |
| 3 | 16.33 | 22.11 | 1.353 |
| 4 | 40.58 | 42.78 | 1.054 |
| 5 | 42.99 | 44.84 | 1.043 |
| 6 | 46.69 | 48.42 | 1.037 |
| 7 | 62.38 | 62.46 | 1.001 |
| 8 | 65.18 | 65.34 | 1.003 |
| 9 | 66.89 | 67.08 | 1.003 |

Multiplying the columns gives \(3.351\times10^{13}\) meV⁹ for HfO₂, as above, and \(9.170\times10^{13}\) meV⁹ for ZrO₂. Their ratio is 2.737. From the masses alone,

\[
\left(\frac{178.486}{91.224}\right)^{3/2}=(1.9566)^{3/2}=2.737 .
\]

The geometric means are 31.83 meV and 35.59 meV. Their ratio is 1.118, equal to \((1.9566)^{1/6}\) to the digits shown.

Two numerical tests support these figures. In the first, the spring energy of a periodic crystal of 24 atoms with the hafnium masses was differentiated numerically, without the plane-wave formula. This cell admits only eight wavevectors (Γ, four L points and three X points), and the example wavevector is not among them. Its 72 squared frequencies agree with those from \(C(\mathbf q)\) at these eight points to within \(1.4\times10^{-7}\) eV/(Å² u), while the largest squared frequencies are of order 1 in that unit. In the second, the product law was tested at 200 random wavevectors with the same springs. The largest error relative to the predicted ratio was \(5.6\times10^{-12}\). The full figures are in the numerical output.

## Second half: single modes, excluded cases and real oxides

The symbols carry over. The metal and oxygen masses are \(M\) and \(m\), and \(C(\mathbf q)\) is the mass-free Hermitian force-constant matrix, the same for both oxides. The modes obey \(CU=\omega^2\mathcal MU\), where \(\mathcal M\) holds \(M\) three times and \(m\) six times. Equivalently, \(De=\omega^2e\) with \(D=\mathcal M^{-1/2}C\mathcal M^{-1/2}\) and \(e=\mathcal M^{1/2}U\). The first half found

\[
\prod_{j=1}^9\omega_j^2=\frac{\det C}{M^3m^6},\qquad
\frac{P_{\mathrm{Zr}}}{P_{\mathrm{Hf}}}=\rho^{3/2},\qquad
\rho=\frac{M_{\mathrm{Hf}}}{M_{\mathrm{Zr}}}=1.9566,
\]

for positive definite \(C\), where \(P\) is the product of the nine frequencies. The example has \(a=5.1\) Å and springs of 4, 3 and 2 eV/Å² for metal–oxygen, oxygen–oxygen and metal–metal pairs.

### (e) How far can one mode shift?

**Number the modes of each oxide in order of increasing frequency. Find the smallest and largest values allowed for \(\omega_j(\mathrm{Zr})/\omega_j(\mathrm{Hf})\), and explain why the ratios in the example differ so much.**

For identical, positive definite force constants at a nonzero wavevector, the product of all nine frequencies is larger in ZrO₂ than in HfO₂ by the factor \((M_{\mathrm{Hf}}/M_{\mathrm{Zr}})^{3/2}=2.737\), and the spring example confirms this. Still to come are the limits on single modes asked for in part (e), the case of zero wavevector, floppy and unstable crystals, and the real oxides.
